# Coulomb Sturmians and the radial Coulomb Green's function

## The problem

Atomic units are used ($\hbar=m_e=e=4\pi\varepsilon_0=1$), so lengths are in bohr and energies in hartree. One nonrelativistic electron moves in the field of a fixed point nucleus of charge $Z>0$. For a wave function $u(r)Y_{lm}/r$, with $Y_{lm}$ a normalised spherical harmonic, the radial Hamiltonian is

$$H_l=-\frac12\frac{d^2}{dr^2}+\frac{l(l+1)}{2r^2}-\frac Zr .$$

Fix a negative energy $E=-\kappa^2/2$ with $\kappa>0$. The radial Green's function is the continuous solution of

$$(H_l-E)\,G_l(r,r')=\delta(r-r') \tag{1}$$

that vanishes like $r^{l+1}$ at the origin and decays at infinity. It is the kernel of $(H_l-E)^{-1}$ with the measure $dr'$. Primes label the source point, and derivatives with respect to $x$ are written as subscripts.

The Laguerre polynomials are fixed by Rodrigues' formula,

$$x^ae^{-x}L_k^a(x)=\frac1{k!}\frac{d^k}{dx^k}\left(x^{k+a}e^{-x}\right), \tag{2}$$

and have the generating function

$$\sum_{k=0}^\infty L_k^a(x)\,t^k=\frac{e^{-xt/(1-t)}}{(1-t)^{a+1}},\qquad |t|<1. \tag{3}$$

Throughout, $x=2\kappa r$, $\nu=Z/\kappa$, $a=2l+1$ and $k=n-l-1$. The **Coulomb Sturmians** are

$$S_{nl}(r)=\sqrt{\frac{k!}{(k+a)!}}\;x^{l+1}e^{-x/2}L_k^a(x),\qquad n=l+1,\,l+2,\dots \tag{4}$$

The result to be derived is

$$G_l(r,r')=\sum_{n=l+1}^\infty\frac{S_{nl}(r)\,S_{nl}(r')}{n\kappa-Z}, \tag{5}$$

under the condition that no denominator vanishes. Route A obtains it from a Sturm–Liouville eigenfunction expansion. Route B solves (1) by a Laplace transform, without using orthogonality or completeness.

## Groundwork for both routes

> **Predict.** Multiply $H_l-E$ by $r$ and change the variable to $x$. Where does the nuclear charge end up? Write down your answer before reading on.

It ends up in an additive constant. Since $d^2/dr^2=4\kappa^2\,d^2/dx^2$,

$$r(H_l-E)=\kappa(D-\nu),\qquad D=-x\frac{d^2}{dx^2}+\frac{l(l+1)}x+\frac x4. \tag{6}$$

The operator $D$ contains neither $Z$ nor $\kappa$. Integration by parts gives Green's identity for it:

$$\int_0^\infty\left(u\,Dv-v\,Du\right)\frac{dx}x=\Big[v\,u_x-u\,v_x\Big]_0^\infty. \tag{7}$$

The right side is zero when both functions vanish like $x^{l+1}$ at the origin and the products in the bracket decay at infinity.

The homogeneous equation $(D-\nu)u=0$ has the Frobenius exponents $l+1$ and $-l$ at the origin. Call the solution that behaves as $x^{l+1}$ *regular*. At infinity the solutions behave as $x^{\nu}e^{-x/2}$ or $x^{-\nu}e^{x/2}$. Call the first of these *decaying*.

## Route A: expansion in eigenfunctions

### A1. The eigenvalue problem

> **Predict.** The energy is fixed. If $DS=\lambda S$ is written in Sturm–Liouville form, what is the weight, and what physical quantity does $\lambda$ measure?

Division by $x$ gives

$$-S_{xx}+\left[\frac{l(l+1)}{x^2}+\frac14\right]S=\lambda\,\frac Sx .$$

The weight is $1/x$. By (6), $\lambda\kappa$ is the nuclear charge for which $S$ solves the radial Schrödinger equation at the energy $E$. Because $dx/x=dr/r$, we work in the real Hilbert space $\mathcal H$ with the scalar product

$$\langle u,v\rangle=\int_0^\infty u\,v\,\frac{dr}r .$$

Take out the behaviour at the two ends by setting $S=x^{l+1}e^{-x/2}y(x)$. The eigenvalue equation becomes Laguerre's equation,

$$x\,y_{xx}+(a+1-x)\,y_x+(\lambda-l-1)\,y=0 .$$

A power series $y=\sum_jy_jx^j$ solves it if

$$y_{j+1}=\frac{j+l+1-\lambda}{(j+1)(j+a+1)}\,y_j .$$

> **Predict.** For which $\lambda$ does the series stop at degree $k$?

It stops when $\lambda=k+l+1=n$, and the polynomial is then a multiple of $L_k^a$. Hence $DS_{nl}=nS_{nl}$, or by (6),

$$(H_l-E)\,S_{nl}=\frac{n\kappa-Z}{r}\,S_{nl}. \tag{8}$$

When $n\kappa=Z$, the function $S_{nl}$ is a bound state of $H_l$. The energies excluded from (5) are therefore the bound-state energies $-Z^2/(2n^2)$ with $n\ge l+1$.

### A2. Orthonormality

Let $P$ be a polynomial. Insert (2) and integrate by parts $k$ times. The boundary terms vanish, and

$$\int_0^\infty x^ae^{-x}L_k^a\,P\,dx=\frac{(-1)^k}{k!}\int_0^\infty x^{k+a}e^{-x}\,\frac{d^kP}{dx^k}\,dx .$$

> **Predict.** What does this give when $P$ has degree below $k$, and when $P=L_k^a$?

In the first case it gives zero. In the second, the leading coefficient of $L_k^a$ is $(-1)^k/k!$, so the $k$th derivative is $(-1)^k$ and the integral is $(k+a)!/k!$. The product of two Sturmians with the weight $1/x$ contains the factor $x^{2l+1}e^{-x}=x^ae^{-x}$, and the square root in (4) cancels this norm. Thus

$$\int_0^\infty S_{ml}(r)\,S_{nl}(r)\,\frac{dr}r=\delta_{mn}. \tag{9}$$

### A3. Completeness

An orthonormal set is complete if no nonzero vector is orthogonal to all its members. Suppose that $h\in\mathcal H$ is orthogonal to every $S_{nl}$ of the given $l$.

> **Predict.** All these Sturmians share one exponential. What follows for the moments of $h\,x^le^{-x/2}$?

They all vanish. The polynomials $L_0^a,\dots,L_j^a$ span the polynomials of degree up to $j$, so

$$\int_0^\infty h\,x^{l}e^{-x/2}\,x^j\,dx=0,\qquad j=0,1,2,\dots$$

Now consider the Fourier integral

$$\hat h(z)=\int_0^\infty h\,x^le^{-x/2}\,e^{izx}\,dx .$$

By the Cauchy–Schwarz inequality, the integral of the modulus of the integrand is at most

$$\langle h,h\rangle^{1/2}\left(\int_0^\infty x^{2l+1}e^{-(1+2\,\mathrm{Im}\,z)x}\,dx\right)^{1/2}.$$

This bound is finite for $\mathrm{Im}\,z>-1/2$ and uniform on compact subsets, so $\hat h$ is analytic in that half-plane. Its derivatives at $z=0$ are $i^j$ times the moments, which are zero. By the identity theorem $\hat h$ vanishes throughout the half-plane, which includes the real axis. An integrable function with zero Fourier transform is zero almost everywhere, so $h=0$. The Sturmians are complete in $\mathcal H$.

### A4. Inverting the operator

We now solve $(H_l-E)u=f$ for a source with $\int_0^\infty rf^2\,dr<\infty$.

> **Predict.** Look at the right side of (8). Should you expand $f$ or $rf$? Will the weight $1/r$ appear in the coefficients?

Expand $rf$, which lies in $\mathcal H$ by the condition on the source. The factor $r$ cancels the weight:

$$rf=\sum_nc_nS_{nl},\qquad c_n=\langle S_{nl},rf\rangle=\int_0^\infty S_{nl}\,f\,dr .$$

Equation (8) then suggests

$$u(r)=\sum_n\frac{c_n}{n\kappa-Z}\,S_{nl}(r). \tag{10}$$

The denominators are nonzero and grow with $n$, so their moduli have a positive lower bound. Since $\sum_nc_n^2$ is finite, (10) converges in $\mathcal H$. By (8), its partial sums $u_N$ satisfy

$$r(H_l-E)\,u_N=\sum_{n\le N}c_nS_{nl},$$

and the right side tends to $rf$ in $\mathcal H$. Convergence in $\mathcal H$ implies convergence as distributions on $r>0$, where limits and derivatives commute. Therefore $(H_l-E)u=f$.

> **Predict.** Could a second solution lie in $\mathcal H$?

The difference $\Delta$ of two solutions would solve the homogeneous equation and have a finite norm. That rules out growth at infinity. It also rules out the behaviour $x^{-l}$ at the origin, even for $l=0$, because $\int dx/x$ diverges there. So $\Delta$ is regular and decaying, and (7) gives $(n-\nu)\langle S_{nl},\Delta\rangle=0$ for every $n$. Since $\nu\ne n$, completeness forces $\Delta=0$.

Writing out $c_n$ in (10), the unique solution is

$$u(r)=\sum_n\frac{S_{nl}(r)}{n\kappa-Z}\int_0^\infty S_{nl}(r')\,f(r')\,dr' .$$

This is (5), read as the kernel of the inverse operator.

## Route B: Laplace transform of the defining equation

### B1. Lowering the order

Start again from (1), fix $r'>0$ and write $g(x)=G_l(r,r')$. Suppose for now that $g$ exists; step B3 proves that it does. Since $r\,\delta(r-r')=x'\delta(x-x')$, equation (6) gives

$$\kappa(D-\nu)\,g=x'\,\delta(x-x'). \tag{11}$$

Define $\chi_p(x)=x^{l+1}e^{-px}$ and

$$U(p)=\int_0^\infty g\,\chi_p\,\frac{dx}x=\int_0^\infty x^lg(x)\,e^{-px}\,dx .$$

This is the Laplace transform of $x^lg$. Because $g$ decays as $x^\nu e^{-x/2}$, the transform is analytic for $\mathrm{Re}\,p>-1/2$.

> **Predict.** Apply $D$ to $\chi_p$. What happens to the centrifugal term, and what order will the equation for $U$ have?

The second derivative of $x^{l+1}$ cancels the centrifugal term, and what remains is linear in $x$:

$$D\chi_p=\left[2(l+1)p-\left(p^2-\tfrac14\right)x\right]\chi_p .$$

Multiplying $\chi_p$ by $-x$ is the same as differentiating it with respect to $p$, so the equation will be of first order. Multiply (11) by $\chi_p/x$, integrate, and move $D$ onto $\chi_p$ with (7). The boundary terms vanish for $\mathrm{Re}\,p>-1/2$, leaving

$$\left(p^2-\tfrac14\right)\frac{dU}{dp}+\left[2(l+1)p-\nu\right]U=\frac1\kappa\,x'^{\,l+1}e^{-px'}. \tag{12}$$

### B2. Moving the singular points

> **Predict.** Equation (12) is singular at $p=\pm1/2$. Which change of variable sends these points to zero and infinity?

Take

$$t=\frac{p-\frac12}{p+\frac12},\qquad 1-t=\frac1{p+\frac12},\qquad p=\frac12+\frac t{1-t}.$$

The half-plane $\mathrm{Re}\,p>0$ becomes the disc $|t|<1$, and $(p^2-\frac14)\,d/dp$ becomes $t\,d/dt$. Put

$$U=(1-t)^{2l+2}\,\Phi(t).$$

Acting on the prefactor, $(p^2-\frac14)\,d/dp$ produces the factor $-2(l+1)(p-\frac12)$. Added to $2(l+1)p$, this leaves the constant $l+1$. Equation (12) becomes

$$t\frac{d\Phi}{dt}+(l+1-\nu)\,\Phi=\frac{x'^{\,l+1}e^{-x'/2}}{\kappa}\;\frac{e^{-x't/(1-t)}}{(1-t)^{2l+2}}. \tag{13}$$

The last fraction is the generating function (3) with $a=2l+1$.

### B3. Analyticity selects the solution

> **Predict.** A first-order equation leaves one constant free. What fixes it here?

The point $t=0$ is $p=1/2$, where $U$ is analytic. The homogeneous solution of (13) is $t^{\nu-l-1}$, which is not analytic at $t=0$ unless $\nu$ is one of $l+1,l+2,\dots$ These are the excluded values, so analyticity fixes the constant.

Since $\Phi$ is analytic in the unit disc, it has a Taylor series $\Phi=\sum_k\gamma_kt^k$ there. The left side of (13) multiplies $t^k$ by $k+l+1-\nu=n-\nu$. Comparing coefficients with (3) gives

$$\gamma_k=\frac{x'^{\,l+1}e^{-x'/2}L_k^a(x')}{n\kappa-Z}. \tag{14}$$

The same comparison proves that $g$ exists. If a homogeneous solution were both regular and decaying, its transform would satisfy (13) with zero on the right. Then $(n-\nu)\gamma_k=0$ for every $k$, so the transform would vanish, and the solution with it. The regular solution $v$ and the decaying solution $w$ are therefore independent.

Their Wronskian is nonzero, and it is constant because $D$ has no first-derivative term. Scale them so that $v\,w_x-v_x\,w=-1$. With $x_<$ and $x_>$ the smaller and larger of $x$ and $x'$, the function

$$g=\frac1\kappa\,v(x_<)\,w(x_>) \tag{15}$$

is continuous and meets both boundary conditions. Its slope jumps by $-1/\kappa$ at $x'$, as (11) requires.

### B4. Transforming back

We have found $U=\sum_k\gamma_k\,t^k(1-t)^{2l+2}$.

> **Predict.** Each term contains $(p-\frac12)^k$. Which operation in $x$ produces such a power, and which formula contains that operation?

A $k$-fold derivative produces it, and (2) contains one. Multiply (2) by $e^{-(p-1/2)x}$ and integrate by parts $k$ times:

$$\int_0^\infty x^ae^{-x/2}L_k^a(x)\,e^{-px}\,dx=\frac{(k+a)!}{k!}\,\frac{(p-\frac12)^k}{(p+\frac12)^{k+a+1}}=\frac{(k+a)!}{k!}\,t^k(1-t)^{2l+2}. \tag{16}$$

This inverts each term. To justify inverting the sum term by term, use the Bromwich integral along $p=\frac12+i\eta$. On that line $|t|=|\eta|/\sqrt{1+\eta^2}$ and $|1-t|=1/\sqrt{1+\eta^2}$, so

$$\int_{-\infty}^\infty\left|t^k(1-t)^{2l+2}\right|d\eta=B\!\left(\frac{k+1}2,\;l+\frac12\right)=O\!\left(k^{-l-1/2}\right).$$

Here $B$ is Euler's beta function, and its order in $k$ follows from Stirling's formula. Fejér's asymptotic formula gives $L_k^a(x')=O(k^{a/2-1/4})$ at fixed $x'>0$, so (14) gives $\gamma_k=O(k^{l-3/4})$.

> **Predict.** Multiply the two estimates. Does the convergence depend on $l$?

The product is $O(k^{-5/4})$ for every $l$, and this is summable. By Fubini's theorem the sum and the Bromwich integral may be exchanged. The same estimate makes $U$ integrable along the line, so the inversion formula returns the continuous function $x^lg$ at each $x>0$:

$$x^lg(x)=\sum_k\gamma_k\,\frac{k!}{(k+a)!}\,x^{2l+1}e^{-x/2}L_k^a(x).$$

Divide by $x^l$, insert (14), and share the factor $k!/(k+a)!$ equally between $x$ and $x'$. Each share completes a Sturmian (4), and the result is (5).

Fejér's formula also gives $S_{nl}=O(n^{-1/4})$ at fixed $r>0$. The terms of (5) are thus $O(n^{-3/2})$, and the series converges absolutely for every pair $r,r'>0$.

## What each route assumes

**Shared premises.** Both routes take the potential $-Z/r$ on the whole half-line, an integer $l\ge0$, a real $\kappa>0$, and $Z\ne n\kappa$ for all $n\ge l+1$. Both use the scaled operator (6), Green's identity (7), Rodrigues' formula and the behaviour of the homogeneous solutions at the two ends.

> **Predict.** Each route uses the form $1/r$ of the potential at one decisive step. Find the two steps.

In Route A the potential is proportional to the Sturm–Liouville weight, so it shifts each eigenvalue and leaves the eigenfunctions unchanged. In Route B the potential multiplied by $r$ is a constant, so it adds no derivative to the first-order equation (12).

**Route A** assumes that $rf$ lies in $\mathcal H$ and seeks the solution in $\mathcal H$, where finite norm takes the place of the boundary conditions. It relies on the identity theorem, the uniqueness of the Fourier transform and the expansion theorem for complete orthonormal sets. It proves orthonormality and completeness, and it gives convergence of (10) in norm. It needs no estimate of Laguerre polynomials of large degree.

**Route B** imposes the boundary conditions directly, at a fixed source point $r'>0$. It relies on the generating function, the Laplace inversion theorem, Fubini's theorem, and the formulas of Stirling and Fejér. It proves pointwise, absolute convergence of (5) and gives the product form (15). It needs neither (9) nor completeness.

The excluded energies enter differently. In Route A they make an eigenvalue of $D-\nu$ zero. In Route B they make the homogeneous solution $t^{\nu-l-1}$ analytic.

## A check against a closed form

For $l=1$ and $\nu=1$, substitution shows that

$$v=\frac{e^{x/2}-e^{-x/2}\left(1+x+\frac12x^2\right)}x,\qquad w=e^{-x/2}\left(x+2+\frac2x\right)$$

solve the homogeneous equation with Wronskian $-1$, and $v$ behaves as $x^2/6$ at the origin.

Take $Z=\kappa=1$, with $r$ = 1 bohr and $r'$ = 2 bohr. The product (15) gives 0.3866 for $G_1$, and the first 40 terms of (5) give 0.3968. At $p=1$, where $t=1/3$, numerical integration of (15) gives 0.3856201 for $U$. The first 25 terms of the series with the coefficients (14) give 0.3856201.

## The 1s polarisability from two terms

The ground state of the one-electron ion has $u_{1s}=2Z^{3/2}re^{-Zr}$ and energy $-Z^2/2$, so $\kappa=Z$. A uniform static field $F$ adds the perturbation $Fz$. The polarisability $\alpha$ is defined by the second-order energy shift $-\alpha F^2/2$.

Since $\cos\theta\,Y_{00}=Y_{10}/\sqrt3$, the perturbation produces a source with $l=1$ and radial part $f=r\,u_{1s}$. In this channel $n\ge2$, so the denominators $n\kappa-Z=(n-1)Z$ are nonzero. Second-order perturbation theory and (5) give

$$\alpha=\frac23\int_0^\infty\!\!\int_0^\infty f(r)\,G_1(r,r')\,f(r')\,dr\,dr'=\frac23\sum_{n=2}^\infty\frac{c_n^2}{(n-1)Z}. \tag{17}$$

> **Predict.** The $c_n$ are the expansion coefficients of $rf=x^3e^{-x/2}/(4Z^{3/2})$. How many are nonzero?

Two are nonzero, because $rf$ is $x^2e^{-x/2}$ times a polynomial of degree one. From (4),

$$S_{21}=\frac{x^2e^{-x/2}}{\sqrt6},\qquad S_{31}=\frac{x^2(4-x)\,e^{-x/2}}{\sqrt{24}} .$$

Writing $x=4-(4-x)$ gives $c_2=\sqrt6\,Z^{-3/2}$ and $c_3=-\frac12\sqrt6\,Z^{-3/2}$. Then (17) becomes

$$\alpha=\frac2{3Z^4}\left(6+\frac34\right)=\frac9{2Z^4}.$$

Removing one electron from H⁻ leaves H, with $\alpha$ = 4.50 atomic units. Removing one from Li⁺ leaves Li²⁺, with $\alpha$ = 0.0556 atomic units. 

## Configuration interaction for H⁻ and Li⁺

The two-electron Hamiltonian is the sum of two one-electron Coulomb Hamiltonians and the repulsion $1/r_{12}$. Take a spin singlet built from $s$ orbitals, with spatial function $\Psi(r_1,r_2)/(4\pi r_1r_2)$ and $\Psi$ symmetric. The angular average of $1/r_{12}$ is $1/r_>$, where $r_>$ is the larger of $r_1$ and $r_2$. Use the orbitals $s_n=\sqrt\kappa\,S_{n0}$ with one common $\kappa$.

> **Predict.** With the ordinary measure $dr$, which matrix is diagonal: the overlap, or that of $H_{l=0}+\kappa^2/2$?

The second is diagonal. By (8) and (9) its entries are the denominators of (5) multiplied by $\kappa$:

$$\int_0^\infty s_m\left(H_{l=0}+\tfrac12\kappa^2\right)s_n\,dr=d_n\delta_{mn},\qquad d_n=\kappa(n\kappa-Z).$$

The overlap $o_{mn}=\int_0^\infty s_ms_n\,dr$ follows from (9) and the Laguerre recurrence $xL_k^1=(k+1)(2L_k^1-L_{k+1}^1-L_{k-1}^1)$. It is tridiagonal, with $o_{nn}=n$ and $o_{n,n+1}=-\frac12\sqrt{n(n+1)}$.

Keep the four configurations whose two indices sum to at most 4, with factors chosen to make the matrices rational:

$$\Psi_1=s_1s_1,\quad\Psi_2=\frac{s_1s_2+s_2s_1}{\sqrt2},\quad\Psi_3=s_2s_2,\quad\Psi_4=\frac{s_1s_3+s_3s_1}{\sqrt3}.$$

In each product the first orbital belongs to electron 1. Between $s_is_j$ and $s_ms_n$ the overlap is $o_{im}o_{jn}$. The one-electron Hamiltonians plus $\kappa^2$ give $d_i\delta_{im}o_{jn}+o_{im}d_j\delta_{jn}$. In the four configurations these two matrices are

$$M=\begin{pmatrix}1&-1&\frac12&0\\-1&\frac52&-2&-1\\\frac12&-2&4&1\\0&-1&1&2\end{pmatrix},\qquad Q=\begin{pmatrix}2d_1&-d_1&0&0\\-d_1&2d_1+d_2&-d_2&-d_1\\0&-d_2&4d_2&0\\0&-d_1&0&2d_1+\frac23d_3\end{pmatrix}.$$

Write the matrix of $1/r_>$ as $\kappa V$. Splitting each integral at $r_1=r_2$ reduces it to terms of the form

$$\int_0^\infty dy\,y^je^{-y}\int_y^\infty dx\,x^ie^{-x}=\sum_{m=0}^i\frac{i!\,(j+m)!}{m!\;2^{\,j+m+1}} .$$

The case $i=1$, $j=2$ is $V_{11}=5/8$. Collecting the terms for the other entries gives

$$V=\frac1{64}\begin{pmatrix}40&-20&12&-8\\-20&60&-38&-8\\12&-38&77&14\\-8&-8&14&36\end{pmatrix}.$$

Making the energy $\mathcal E$ of $\Psi=\sum_ib_i\Psi_i$ stationary leads to

$$(Q+\kappa V)\,b=(\mathcal E+\kappa^2)\,M\,b. \tag{18}$$

With $\Psi_1$ alone, $\mathcal E=\kappa^2-2Z\kappa+\frac58\kappa$. Its minimum is $-\kappa^2$, at $\kappa=Z-\frac5{16}$, and we keep this $\kappa$ for the larger bases. By the Hunziker–van Winter–Zhislin theorem, the two-electron continuum begins at the one-electron ground-state energy $-Z^2/2$.

> **Predict.** For $Z=1$ the single configuration gives $-(11/16)^2$, which is above $-1/2$. Does that show H⁻ to be unbound?

It does not. By the Rayleigh–Ritz principle the lowest root of (18) is an upper bound on the ground-state energy, and adding configurations cannot raise it. The lowest roots, in hartree, are:

| Basis | H⁻ ($Z$ = 1) | Li⁺ ($Z$ = 3) |
|---|---|---|
| $\Psi_1$ | -0.4727 | -7.2227 |
| $\Psi_1,\Psi_2,\Psi_3$ | -0.4871 | -7.2350 |
| $\Psi_1,\dots,\Psi_4$ | -0.5123 | -7.2494 |
| Threshold $-Z^2/2$ | -0.5000 | -4.5000 |

For Li⁺ one configuration already lies below the threshold. For H⁻ the first three configurations leave the root above it, and the fourth brings it below. The two-electron Hamiltonian with $Z=1$ therefore has a bound state, with a binding energy of at least 0.012 hartree.